# Flat-Band Condition for Two-Dimensional Contact Barriers from Thermal Activation: a program that tests the result

```python
# Result under test, for WKB tunnelling below the barrier top and unit transmission
# above it: the activation energy of a 2D metal-semiconductor contact follows the
# interior band edge u up to flat band (u = phi), then leaves that line upward and
# lies between u and phi, with
#   E_a = phi - d ln M / d beta,  M = 1 + beta * int_0^delta exp(beta*eta - S) d eta.
# Wave reflection above the barrier top is left out; it can start the departure
# before flat band and put the activation energy above phi there.
# Symbols: phi contact barrier, u interior band edge (both from the metal Fermi
# level, eV), delta = phi-u, eta = phi-E, S WKB exponent, lam profile length (nm),
# beta = 1/kT (1/eV), eps_lam = hbar^2/(2 m lam^2), r = quantum capacitance of the
# band divided by (oxide + trap) capacitance. Gate voltage is counted from the
# flat-band value without mobile charge.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, gamma as gamma_function

q, h, hbar = sc.e, sc.h, sc.hbar
kB = sc.k / q
mass_ratio, degeneracy = 0.5, 4
mass = mass_ratio * sc.m_e
kinetic = hbar**2 / (2 * mass * q) * 1e18          # eV nm^2
phi0, lam0, T0 = 0.30, 5.0, 300.0
kT0 = kB * T0
beta0 = 1 / kT0
oxide_nm, oxide_eps, trap_ratio = 10.0, 3.9, 0.5
gate_factor = 1 + trap_ratio
band_dos = degeneracy * mass / (2 * np.pi * hbar**2)  # 1/(J m^2)


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


THETA, WTHETA = gauss(200, 0, np.pi / 2)


def eps_lam(lam):
    return kinetic / lam**2


def tunnel_parts(beta, delta, lam):
    """Return M and d ln M / d beta from the derived formula."""
    eta = delta * np.sin(THETA)**2
    S = 4 * np.sqrt(delta / eps_lam(lam)) * (np.sin(THETA) - THETA * np.cos(THETA))
    weight = WTHETA * delta * np.sin(2 * THETA) * np.exp(beta * eta - S)
    M = 1 + beta * weight.sum()
    return M, ((1 + beta * eta) * weight).sum() / M


def log_W(beta, u, phi, lam):
    if u >= phi:
        return -beta * u
    return -beta * phi + np.log(tunnel_parts(beta, phi - u, lam)[0])


def activation(beta, u, phi, lam):
    return u if u >= phi else phi - tunnel_parts(beta, phi - u, lam)[1]


def wkb_closed(E, u, phi, lam):
    angle = np.arccos(np.sqrt(np.clip((E - u) / (phi - u), 0, 1)))
    return np.exp(-4 * np.sqrt((phi - u) / eps_lam(lam))
                  * (np.sin(angle) - angle * np.cos(angle)))


def wkb_numeric(E, u, phi, lam):
    """WKB transmission by integrating the decay constant along the profile."""
    s, w = gauss(160, 0, 1)
    turning = lam * np.log((phi - u) / (E - u))
    x = turning[:, None] * (1 - s**2)
    excess = u + (phi - u) * np.exp(-x / lam) - E[:, None]
    decay = np.sqrt(np.maximum(excess, 0) / kinetic)
    return np.exp(-2 * (decay * 2 * s * w).sum(axis=1) * turning)


def direct_current(T, bias, u, phi, lam):
    """Landauer current per width (A/m) with full Fermi functions."""
    kT = kB * T
    t, wt = gauss(120, 0, 1)
    low = u + (phi - u) * t**2
    high = phi + 40 * kT * t
    E = np.concatenate([low, high])
    wE = np.concatenate([2 * (phi - u) * t * wt * wkb_numeric(low, u, phi, lam),
                         40 * kT * wt])
    k, wk = gauss(100, 0, np.sqrt(40 * kT / kinetic))
    total = E[:, None] + kinetic * k**2
    occupied = expit(-total / kT) - expit(-(total + bias) / kT)
    integral = 2 * (wE[:, None] * wk * occupied).sum()
    return degeneracy * q**2 / h * integral * 1e9 / (2 * np.pi)


# --- Full Fermi current against the derived separation, below the barrier top
u_test = 0.20
M_test, lowering_test = tunnel_parts(beta0, phi0 - u_test, lam0)
Ea_test = phi0 - lowering_test


def direct_activation(bias, power):
    step = 1e-3
    values = []
    for beta in (beta0 * (1 + step), beta0 * (1 - step)):
        T = 1 / (kB * beta)
        values.append(np.log(direct_current(T, bias, u_test, phi0, lam0) / T**power))
    return -(values[0] - values[1]) / (2 * step * beta0)


small_bias, large_bias = 1e-5, 0.5
Ea_small = direct_activation(small_bias, 0.5)
Ea_large = direct_activation(large_bias, 1.5)
Ea_wrong = direct_activation(small_bias, 1.5)
assert abs(Ea_small - Ea_test) < 2e-4
assert abs(Ea_large - Ea_test) < 2e-4
assert abs(Ea_wrong - (Ea_test - kT0)) < 2e-4
G_direct = direct_current(T0, small_bias, u_test, phi0, lam0) / small_bias
G_formula = (degeneracy * q**2 / h**2 * np.sqrt(2 * np.pi * mass * sc.k * T0)
             * np.exp(log_W(beta0, u_test, phi0, lam0)))
assert abs(G_direct / G_formula - 1) < 2e-3

# --- Activation energy as thermal mean of threshold energies
E_grid = np.linspace(u_test, phi0, 100001)
T_grid = wkb_closed(E_grid, u_test, phi0, lam0)
thresholds = np.concatenate([[u_test], 0.5 * (E_grid[1:] + E_grid[:-1])])
weights = np.concatenate([[T_grid[0]], np.diff(T_grid)])
boltz = weights * np.exp(-beta0 * (thresholds - phi0))
Ea_threshold = (thresholds * boltz).sum() / boltz.sum()
assert np.all(weights >= -1e-14)
assert abs(Ea_threshold - Ea_test) < 1e-6

# --- Square-root transmission above the edge raises the result by kT/2
def sqrt_log_W(beta):
    # E-u = y^2 removes the endpoint singularity; factor exp(-beta*u) is separate
    value = quad(lambda y: 2 * y * y * np.exp(-beta * y * y), 0, np.sqrt(40 / beta),
                 epsabs=1e-14, epsrel=1e-11)[0]
    return np.log(beta * value) - beta * u_test


db = 1e-3 * beta0
sqrt_offset = -(sqrt_log_W(beta0 + db) - sqrt_log_W(beta0 - db)) / (2 * db) - u_test
assert abs(sqrt_offset - kT0 / 2) < 1e-6

# --- Bounds and limits of the barrier width
for lam in (1.0, 2.0, 5.0, 10.0, 30.0):
    for u in np.linspace(0.12, 0.299, 30):
        assert u < activation(beta0, u, phi0, lam) < phi0
assert abs(activation(beta0, u_test, phi0, 1e6) - phi0) < 1e-4
assert abs(activation(beta0, u_test, phi0, 1e-5) - u_test) < 1e-4

# --- Onset law just past flat band, and wide-barrier law
tiny = 1e-6 * eps_lam(lam0)
onset = tiny - tunnel_parts(beta0, tiny, lam0)[1]
onset_ratio = onset / (8 / 9 * tiny**1.5 / np.sqrt(eps_lam(lam0)))
assert abs(onset_ratio - 1) < 0.01
wide_ratios = []
for lam, tolerance in ((200.0, 0.03), (2000.0, 0.007)):
    delta = 0.05
    law = gamma_function(5 / 3) * (0.75 * np.sqrt(eps_lam(lam)) * delta)**(2 / 3)
    wide_ratios.append(tunnel_parts(beta0, delta, lam)[1] / law)
    assert abs(wide_ratios[-1] - 1) < tolerance


# --- Gate electrostatics with mobile charge
def total_capacitance(thickness_nm):
    return gate_factor * oxide_eps * sc.epsilon_0 / (thickness_nm * 1e-9)


def capacitance_ratio(thickness_nm):
    return q**2 * band_dos / total_capacitance(thickness_nm)


def band_edge(line, beta, ratio):
    return brentq(lambda u: u - line - ratio / beta * np.logaddexp(0, -beta * u),
                  -1.0, 2.0, xtol=1e-14, rtol=1e-13)


ratio0 = capacitance_ratio(oxide_nm)
charge_cases = []
for phi, thickness in ((0.30, 10.0), (0.20, 10.0), (0.15, 10.0), (0.30, 300.0)):
    ratio = capacitance_ratio(thickness)
    # gate voltage at which the interior edge equals phi at T0
    line = phi - ratio * kT0 * np.log1p(np.exp(-beta0 * phi))
    plus, minus = beta0 + db, beta0 - db
    numeric = (plus * band_edge(line, plus, ratio)
               - minus * band_edge(line, minus, ratio)) / (2 * db)
    r = ratio * np.exp(-beta0 * phi)
    assert abs(numeric - line / (1 + r)) < 1e-3     # Boltzmann statistics in formula
    assert numeric < line                           # mobile charge bends downward
    charge_cases.append((phi, thickness, r, line, numeric))

# --- Combined tunnelling and mobile charge at one gate voltage
V_comb = 0.15
line_comb = phi0 - V_comb / gate_factor
u_comb = band_edge(line_comb, beta0, ratio0)
E_comb_numeric = -(log_W(beta0 + db, band_edge(line_comb, beta0 + db, ratio0), phi0, lam0)
                   - log_W(beta0 - db, band_edge(line_comb, beta0 - db, ratio0), phi0, lam0)
                   ) / (2 * db)
du = 1e-5
a_comb = -kT0 * (log_W(beta0, u_comb + du, phi0, lam0)
                 - log_W(beta0, u_comb - du, phi0, lam0)) / (2 * du)
r_comb = ratio0 * np.exp(-beta0 * u_comb)
E_comb_formula = (activation(beta0, u_comb, phi0, lam0)
                  - a_comb * r_comb / (1 + r_comb) * (u_comb + kT0))
assert abs(E_comb_numeric - E_comb_formula) < 2e-4

# --- Synthetic experiment: Arrhenius fits, linear segment, detected departure
temperatures = np.linspace(260, 320, 7)
betas = 1 / (kB * temperatures)


def arrhenius(V, lam):
    line = phi0 - V / gate_factor
    logs = [log_W(b, band_edge(line, b, ratio0), phi0, lam) for b in betas]
    return -np.polyfit(betas, logs, 1)[0]


gates = np.linspace(-0.20, 0.30, 201)
threshold = 0.005
scan = []
for lam in (2.0, 5.0, 10.0):
    fitted = np.array([arrhenius(V, lam) for V in gates])
    below = gates <= -0.05 + 1e-12
    slope, intercept = np.polyfit(gates[below], fitted[below], 1)
    deviation = fitted - (slope * gates + intercept)
    hits = np.where((deviation > threshold) & (gates > 0))[0]
    assert len(hits) > 0
    i = hits[0]
    V_dep = np.interp(threshold, deviation[i - 1:i + 1], gates[i - 1:i + 1])
    E_dep = np.interp(V_dep, gates, fitted)
    assert abs(-1 / slope - gate_factor) < 0.01
    assert V_dep > 0 and E_dep < phi0
    scan.append((lam, eps_lam(lam), -1 / slope, V_dep, E_dep, arrhenius(0.0, lam)))
assert scan[0][4] < scan[1][4] < scan[2][4]

print(f"mass {mass_ratio} m0; degeneracy {degeneracy}; barrier {phi0:.2f} eV; lambda {lam0:.0f} nm")
print(f"oxide {oxide_nm:.0f} nm, rel. permittivity {oxide_eps}; gate factor {gate_factor:.2f}")
print(f"T = {T0:.0f} K, kT = {1e3*kT0:.2f} meV")
print(f"oxide + trap capacitance = {total_capacitance(oxide_nm):.3e} F/m^2")
print(f"band quantum capacitance q^2 D = {q**2*band_dos:.3f} F/m^2; ratio = {ratio0:.1f}")
print(f"Single point, u = {u_test:.2f} eV, no mobile-charge feedback:")
print(f" S at u = {4*np.sqrt((phi0-u_test)/eps_lam(lam0)):.2f}; M = {M_test:.3f}")
print(f" tunnelling share = {100*(1-1/M_test):.1f} %")
print(f" E_a formula = {1e3*Ea_test:.2f} meV; threshold mean = {1e3*Ea_threshold:.2f} meV")
print(f" E_a direct, small bias, J/T^0.5 = {1e3*Ea_small:.2f} meV")
print(f" E_a direct, 0.5 V bias, J/T^1.5 = {1e3*Ea_large:.2f} meV")
print(f" E_a direct, small bias, wrong J/T^1.5 = {1e3*Ea_wrong:.2f} meV")
print(f" conductance direct = {G_direct:.4f}, formula = {G_formula:.4f} S/m")
print(f"offset for square-root transmission = {1e3*sqrt_offset:.2f} meV")
print(f"onset law, computed/formula = {onset_ratio:.4f}")
print(f"wide-barrier law, computed/formula: 200 nm {wide_ratios[0]:.4f}, 2000 nm {wide_ratios[1]:.4f}")
print("Mobile charge at u = barrier, thermionic flow, 300 K:")
for phi, thickness, r, line, numeric in charge_cases:
    print(f" barrier {phi:.2f} eV, oxide {thickness:.0f} nm: r = {r:.5f}, "
          f"line {1e3*line:.1f}, E_app {1e3*numeric:.1f} meV")
print(f"Combined case, gate {V_comb:.2f} V: u = {1e3*u_comb:.2f} meV, r = {r_comb:.4f}, a = {a_comb:.3f}")
print(f" E_app numeric = {1e3*E_comb_numeric:.2f}, formula = {1e3*E_comb_formula:.2f} meV")
print("Arrhenius fits 260-320 K, lambda 5 nm (share at 300 K):")
for V in (-0.15, -0.075, 0.0, 0.015, 0.03, 0.075, 0.15, 0.225):
    line = phi0 - V / gate_factor
    u = band_edge(line, beta0, ratio0)
    share = 1 - 1 / tunnel_parts(beta0, phi0 - u, lam0)[0] if u < phi0 else 0.0
    print(f" gate {V:+.3f} V: line {1e3*line:.1f} meV, fitted {1e3*arrhenius(V, lam0):.1f} meV, "
          f"tunnelling {100*share:.1f} %")
print(f"Barrier read at a {1e3*threshold:.0f} meV departure from the fitted line:")
for lam, scale, factor, V_dep, E_dep, E_zero in scan:
    print(f" lambda {lam:.0f} nm: eps_lam {1e3*scale:.2f} meV, gate factor {factor:.4f}, "
          f"departure {1e3*V_dep:.1f} mV,")
    print(f"   read {1e3*E_dep:.1f} meV, error {1e3*(E_dep-phi0):.1f} meV; "
          f"at zero gate {1e3*E_zero:.1f} meV")
print("no test failed")
```

Printed output:

```
mass 0.5 m0; degeneracy 4; barrier 0.30 eV; lambda 5 nm
oxide 10 nm, rel. permittivity 3.9; gate factor 1.50
T = 300 K, kT = 25.85 meV
oxide + trap capacitance = 5.180e-03 F/m^2
band quantum capacitance q^2 D = 0.669 F/m^2; ratio = 129.2
Single point, u = 0.20 eV, no mobile-charge feedback:
 S at u = 22.91; M = 2.633
 tunnelling share = 62.0 %
 E_a formula = 270.69 meV; threshold mean = 270.69 meV
 E_a direct, small bias, J/T^0.5 = 270.68 meV
 E_a direct, 0.5 V bias, J/T^1.5 = 270.68 meV
 E_a direct, small bias, wrong J/T^1.5 = 244.83 meV
 conductance direct = 0.6115, formula = 0.6117 S/m
offset for square-root transmission = 12.93 meV
onset law, computed/formula = 0.9991
wide-barrier law, computed/formula: 200 nm 1.0122, 2000 nm 1.0027
Mobile charge at u = barrier, thermionic flow, 300 K:
 barrier 0.30 eV, oxide 10 nm: r = 0.00118, line 300.0, E_app 299.6 meV
 barrier 0.20 eV, oxide 10 nm: r = 0.05642, line 198.5, E_app 187.9 meV
 barrier 0.15 eV, oxide 10 nm: r = 0.39031, line 139.9, E_app 100.7 meV
 barrier 0.30 eV, oxide 300 nm: r = 0.03537, line 299.1, E_app 288.9 meV
Combined case, gate 0.15 V: u = 201.38 meV, r = 0.0535, a = 0.208
 E_app numeric = 268.67, formula = 268.67 meV
Arrhenius fits 260-320 K, lambda 5 nm (share at 300 K):
 gate -0.150 V: line 400.0 meV, fitted 400.0 meV, tunnelling 0.0 %
 gate -0.075 V: line 350.0 meV, fitted 350.0 meV, tunnelling 0.0 %
 gate +0.000 V: line 300.0 meV, fitted 299.7 meV, tunnelling 0.0 %
 gate +0.015 V: line 290.0 meV, fitted 295.6 meV, tunnelling 14.8 %
 gate +0.030 V: line 280.0 meV, fitted 292.5 meV, tunnelling 23.8 %
 gate +0.075 V: line 250.0 meV, fitted 283.8 meV, tunnelling 42.4 %
 gate +0.150 V: line 200.0 meV, fitted 268.7 meV, tunnelling 61.6 %
 gate +0.225 V: line 150.0 meV, fitted 249.7 meV, tunnelling 73.0 %
Barrier read at a 5 meV departure from the fitted line:
 lambda 2 nm: eps_lam 19.05 meV, gate factor 1.4991, departure 20.1 mV,
   read 291.5 meV, error -8.5 meV; at zero gate 299.7 meV
 lambda 5 nm: eps_lam 3.05 meV, gate factor 1.4991, departure 13.4 mV,
   read 296.0 meV, error -4.0 meV; at zero gate 299.7 meV
 lambda 10 nm: eps_lam 0.76 meV, gate factor 1.4991, departure 10.9 mV,
   read 297.6 meV, error -2.4 meV; at zero gate 299.7 meV
no test failed
```
